# Optical share of heat conduction in a classical diatomic chain: a numerical check

```python
"""Optical share of heat conduction in a classical diatomic chain.

Result under test: in Boltzmann theory (no interband part), with equal
springs and one constant lifetime tau,
    1/2 - (1 + eps)/pi <= optical share <= 1/2 - 1/pi,
so the share tends to 1/2 - 1/pi as the two masses become equal.
Symbols: m1, m2 masses; K spring constant; a cell length (two atoms);
eps = |m1 - m2|/(m1 + m2); q wavevector; w angular frequency;
kappa conductivity of one chain (W m/K); theta = q a/2;
R = sqrt(cos(theta)^2 + eps^2 sin(theta)^2).
"""
import numpy as np
from scipy.integrate import quad
from scipy.constants import k as k_B, hbar, atomic_mass

LIMIT = 0.5 - 1 / np.pi


def modes(q, K, m1, m2, a):
    """Frequencies and matrix elements of dD/dq by diagonalization.

    Column 0 is acoustic, column 1 optical.
    """
    q = np.asarray(q, dtype=float)
    root = np.sqrt(m1 * m2)
    D = np.zeros((q.size, 2, 2))
    D[:, 0, 0] = 2 * K / m1
    D[:, 1, 1] = 2 * K / m2
    D[:, 0, 1] = D[:, 1, 0] = -2 * K * np.cos(q * a / 2) / root
    dD = np.zeros_like(D)
    dD[:, 0, 1] = dD[:, 1, 0] = K * a * np.sin(q * a / 2) / root
    w2, vec = np.linalg.eigh(D)
    slope = np.swapaxes(vec, 1, 2) @ dD @ vec
    return np.sqrt(w2), slope


def velocities(w, slope):
    return np.diagonal(slope, axis1=1, axis2=2) / (2 * w)


def midpoints(a, n=20000):
    return (np.arange(n) + 0.5) * np.pi / (n * a)


def branch_kappa(K, m1, m2, a, tau, kB):
    """Boltzmann conductivities (acoustic, optical) by quadrature in q."""
    w, slope = modes(midpoints(a), K, m1, m2, a)
    return kB * tau * np.mean(velocities(w, slope)**2, axis=0) / a


def pair_weights(w, slope, tau):
    """Green-Kubo weight of each pair of branches at each q."""
    wi, wj = w[:, :, None], w[:, None, :]
    near = (wi + wj)**2 * tau / (1 + ((wi - wj) * tau)**2)
    far = (wi - wj)**2 * tau / (1 + ((wi + wj) * tau)**2)
    return slope**2 * (near + far) / (16 * wi**2 * wj**2)


def interband_ratio(K, m1, m2, a, tau):
    """Interband conductivity divided by the Boltzmann conductivity."""
    w, slope = modes(midpoints(a), K, m1, m2, a)
    p = pair_weights(w, slope, tau)
    return np.sum(p[:, 0, 1] + p[:, 1, 0]) / np.sum(p[:, 0, 0] + p[:, 1, 1])


def overlap_integral(eps):
    """Integral of cos^2(theta)/R from 0 to pi/2."""
    def f(t):
        return np.cos(t)**2 / np.sqrt(np.cos(t)**2 + (eps * np.sin(t))**2)
    return quad(f, 0, np.pi / 2, epsabs=1e-11, epsrel=1e-11, limit=400)[0]


def ring(cells, K, m1, m2):
    """Real-space ring: squared frequencies, vectors, masses, shift matrix."""
    n = 2 * cells
    shift = np.roll(np.eye(n), 1, axis=1)      # (shift u)_n = u_(n+1)
    mass = np.tile([m1, m2], cells)
    stretch = np.eye(n) - shift
    force = K * stretch.T @ stretch
    w2, vec = np.linalg.eigh(force / np.sqrt(np.outer(mass, mass)))
    return w2, vec, mass, shift


# --- dispersion formula against a real-space ring --------------------------
cells, heavy, light = 101, 1.1, 0.9
w2_ring, vec, mass, shift = ring(cells, 1.0, heavy, light)
q_ring = 2 * np.pi * np.arange(cells) / cells
eps_r = (heavy - light) / (heavy + light)
R_ring = np.sqrt(np.cos(q_ring / 2)**2 + (eps_r * np.sin(q_ring / 2))**2)
mu = heavy * light / (heavy + light)
w2_formula = np.sort(np.concatenate([(1 - R_ring) / mu, (1 + R_ring) / mu]))
assert np.allclose(w2_ring, w2_formula, atol=1e-11)

# --- squared velocities: finite differences against the formulas -----------
q_test, h = np.linspace(0.3, 2.9, 40), 1e-4
m_a, m_b = 1.0, 1.7
v_fd = (modes(q_test + h, 1, m_a, m_b, 1)[0]
        - modes(q_test - h, 1, m_a, m_b, 1)[0]) / (2 * h)
e_ab = abs(m_a - m_b) / (m_a + m_b)
R = np.sqrt(np.cos(q_test / 2)**2 + (e_ab * np.sin(q_test / 2))**2)
base = np.cos(q_test / 2)**2 / (2 * (m_a + m_b))
assert np.allclose(v_fd[:, 0]**2 + v_fd[:, 1]**2, base / R**2, atol=1e-6)
assert np.allclose(v_fd[:, 0]**2 - v_fd[:, 1]**2, base / R, atol=1e-6)

# --- total conductivity, share, bounds and rate of approach ----------------
eps_list = [0.5, 0.2, 0.1, 0.05, 0.01, 0.001]
shares = []
for eps in eps_list:
    ac, op = branch_kappa(1.0, 1 - eps, 1 + eps, 1.0, 1.0, 1.0)
    share = op / (ac + op)
    shares.append(share)
    I = overlap_integral(eps)
    assert abs((ac + op) * 4 * (1 + eps) - 1) < 1e-7
    assert abs(share - (0.5 - (1 + eps) * I / np.pi)) < 1e-7
    assert 0.5 - (1 + eps) / np.pi < share < LIMIT
    assert 0 < 1 - I < np.pi / 2 * eps**2 * (1 + np.log(1 / eps))
assert np.all(np.diff(shares) > 0)
assert abs((LIMIT - shares[-1]) / eps_list[-1] - 1 / np.pi) < 3e-3
# of the two masses, only the heavier one sets the Boltzmann total
for other in (0.2, 0.6, 0.95):
    assert abs(sum(branch_kappa(1, other, 1, 1, 1, 1)) - 0.25) < 1e-7
# exactly equal masses, by diagonalization in the two-atom zone
ac0, op0 = branch_kappa(1.0, 1.0, 1.0, 1.0, 1.0, 1.0)
share_equal = op0 / (ac0 + op0)
assert abs(share_equal - LIMIT) < 1e-7

# --- Green-Kubo in real space against the sum over pairs of branches -------
tau_r = 40.0
one = np.eye(2 * cells)
current = 0.25 * (one - shift).T @ (one + shift)   # J = u.current.velocity
scaled = vec / np.sqrt(mass)[:, None]
A = (scaled.T @ current @ scaled)[1:, 1:]          # drop rigid translation
wr = np.sqrt(w2_ring[1:])
wi, wj = wr[:, None], wr[None, :]
lor_diff = tau_r / (1 + ((wi - wj) * tau_r)**2)
lor_sum = tau_r / (1 + ((wi + wj) * tau_r)**2)
cos_cos, sin_sin = (lor_diff + lor_sum) / 2, (lor_diff - lor_sum) / 2
kappa_gk = np.sum(A**2 / wi**2 * cos_cos
                  - A * A.T / (wi * wj) * sin_sin) / cells
w_q, slope_q = modes(q_ring[1:], 1.0, heavy, light, 1.0)
pairs = pair_weights(w_q, slope_q, tau_r)
kappa_pairs = np.sum(pairs) / cells
kappa_diag = np.sum(pairs[:, 0, 0] + pairs[:, 1, 1]) / cells
assert abs(kappa_gk / kappa_pairs - 1) < 1e-8
assert kappa_pairs / kappa_diag - 1 > 1e-4         # interband part is seen
inter_2 = interband_ratio(1, 0.99, 1.01, 1, tau_r)
inter_3 = interband_ratio(1, 0.999, 1.001, 1, tau_r)
assert inter_3 < 0.3 * inter_2 and inter_3 < 2e-3

# --- worked example --------------------------------------------------------
m1_u, m2_u, K, a, tau, T = 30.0, 27.0, 40.0, 0.5e-9, 5e-12, 300.0
area = 0.25e-18
m1, m2 = m1_u * atomic_mass, m2_u * atomic_mass
eps = (m1 - m2) / (m1 + m2)
ac, op = branch_kappa(K, m1, m2, a, tau, k_B)
total, share = ac + op, op / (ac + op)
total_formula = k_B * tau * K * a / (4 * m1)
assert abs(total / total_formula - 1) < 1e-7
w, slope = modes(midpoints(a), K, m1, m2, a)
v2 = velocities(w, slope)**2
w_edge = modes([np.pi / a], K, m1, m2, a)[0][0]
w_top = modes([0.01 / a], K, m1, m2, a)[0][0, 1]
gap = w_edge[1] - w_edge[0]
sound = np.sqrt(v2[0, 0])

x = hbar * w / (k_B * T)
heat_cap = (x / 2 / np.sinh(x / 2))**2             # in units of k_B
quantum = np.sum(v2 * heat_cap, axis=0)
share_quantum = quantum[1] / quantum.sum()
kappa_quantum_ratio = quantum.sum() / v2.sum()
inter = interband_ratio(K, m1, m2, a, tau)


def share_falling_lifetime(length):
    """Lifetime ~ w^-2, equal to tau at mid-gap, plus end scattering."""
    rate = (w / w_edge.mean())**2 / tau + 2 * np.sqrt(v2) / length
    part = np.sum(v2 / rate, axis=0)
    return part[1] / part.sum()


share_1um = share_falling_lifetime(1e-6)
share_10um = share_falling_lifetime(1e-5)
assert share_quantum < share
assert share_10um < share_1um < share

THz = 2 * np.pi * 1e12
print(f"limit 1/2 - 1/pi = {LIMIT:.6f} = {100 * LIMIT:.2f} percent")
print(f"share at equal masses, by diagonalization = {share_equal:.6f}")
print("eps, lower bound, computed share:")
for e, s in zip(eps_list, shares):
    print(f"  {e:.3f}  {0.5 - (1 + e) / np.pi:.6f}  {s:.6f}")
print("EXAMPLE (model parameters)")
print(f"masses = {m1_u:.0f} and {m2_u:.0f} u")
print(f"spring constant = {K:.0f} N/m")
print(f"cell length = {a * 1e9:.2f} nm")
print(f"lifetime = {tau * 1e12:.1f} ps")
print(f"temperature = {T:.0f} K")
print(f"area per chain = {area * 1e18:.2f} nm^2")
print(f"mass contrast eps = {eps:.5f}")
print(f"integral I of cos^2/R = {overlap_integral(eps):.6f}")
print(f"sound velocity = {sound / 1e3:.3f} km/s")
print(f"sound mean free path = {sound * tau * 1e9:.1f} nm")
print(f"top of optical branch = {w_top / THz:.3f} THz")
print(f"bottom of optical branch = {w_edge[1] / THz:.3f} THz")
print(f"top of acoustic branch = {w_edge[0] / THz:.3f} THz")
print(f"gap = {gap / THz:.3f} THz")
print(f"gap (angular) times lifetime = {gap * tau:.2f}")
print(f"kappa acoustic = {ac:.4e} W m/K")
print(f"kappa optical = {op:.4e} W m/K")
print(f"kappa total, by quadrature = {total:.4e} W m/K")
print(f"kappa total, from formula = {total_formula:.4e} W m/K")
print(f"kappa total / area = {total / area:.2f} W/(m K)")
print(f"optical share = {100 * share:.2f} percent")
print(f"lower bound on share = {100 * (0.5 - (1 + eps) / np.pi):.2f} percent")
print("NEGLECTED EFFECTS, same example")
print(f"hbar w_top / (k_B T) = {hbar * w_top / (k_B * T):.3f}")
print(f"quantum / classical kappa = {kappa_quantum_ratio:.4f}")
print(f"share, quantum heat capacity = {100 * share_quantum:.2f} percent")
print(f"interband / Boltzmann kappa = {100 * inter:.4f} percent")
print(f"share, lifetime ~ w^-2, 1 um = {100 * share_1um:.2f} percent")
print(f"share, lifetime ~ w^-2, 10 um = {100 * share_10um:.2f} percent")
print(f"interband ratio, reduced units, eps 0.01 = {inter_2:.3e}")
print(f"interband ratio, reduced units, eps 0.001 = {inter_3:.3e}")
print("tests ok")
```

Output:

```
limit 1/2 - 1/pi = 0.181690 = 18.17 percent
share at equal masses, by diagonalization = 0.181690
eps, lower bound, computed share:
  0.500  0.022535  0.072238
  0.200  0.118028  0.130021
  0.100  0.149859  0.153736
  0.050  0.165775  0.166982
  0.010  0.178507  0.178579
  0.001  0.181372  0.181373
EXAMPLE (model parameters)
masses = 30 and 27 u
spring constant = 40 N/m
cell length = 0.50 nm
lifetime = 5.0 ps
temperature = 300 K
area per chain = 0.25 nm^2
mass contrast eps = 0.05263
integral I of cos^2/R = 0.996067
sound velocity = 7.268 km/s
sound mean free path = 36.3 nm
top of optical branch = 9.267 THz
bottom of optical branch = 6.723 THz
top of acoustic branch = 6.378 THz
gap = 0.345 THz
gap (angular) times lifetime = 10.84
kappa acoustic = 5.7768e-18 W m/K
kappa optical = 1.1519e-18 W m/K
kappa total, by quadrature = 6.9287e-18 W m/K
kappa total, from formula = 6.9287e-18 W m/K
kappa total / area = 27.71 W/(m K)
optical share = 16.63 percent
lower bound on share = 16.49 percent
NEGLECTED EFFECTS, same example
hbar w_top / (k_B T) = 1.482
quantum / classical kappa = 0.9589
share, quantum heat capacity = 15.25 percent
interband / Boltzmann kappa = 0.0235 percent
share, lifetime ~ w^-2, 1 um = 2.56 percent
share, lifetime ~ w^-2, 10 um = 0.73 percent
interband ratio, reduced units, eps 0.01 = 5.128e-03
interband ratio, reduced units, eps 0.001 = 9.445e-04
tests ok
```
